# When a Straight Poole-Frenkel Plot Does Not Identify Oxide Conduction: verification in Python

```python
"""Result under test: a straight plot of ln(J/F) against sqrt(F) does not by
itself show Poole-Frenkel (PF) emission. Its slope m implies a permittivity
K = q^3 / (pi eps0 (r kT m)^2), which must be reasonable at every temperature.
J: current density, F: oxide field, r: 1 (compensated) or 2 (uncompensated).
Internally energies are in eV, lengths in nm and fields in V/nm.
Currents come from WKB transmission integrals and are fitted like data.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q, h, hbar, m0 = sc.e, sc.h, sc.hbar, sc.m_e
kB = sc.k / q                                  # eV/K
coulomb = q / (4 * np.pi * sc.epsilon_0) * 1e9  # eV nm
hbar2_m0 = hbar**2 / m0 / q * 1e18             # eV nm^2
MV = 0.1                                       # 1 MV/cm in V/nm

# Rough typical SiO2 parameters and round model parameters
index, K_static, barrier, mass = 1.46, 3.9, 3.1, 0.42
breakdown = 10.0
contact_barrier, trap_depth, deep_trap = 1.0, 1.0, 2.5
T1, T2 = 300.0, 400.0
K_opt = index**2
a_trap = coulomb / K_opt       # trap potential is -a_trap/x
a_image = a_trap / 4           # image potential is -a_image/x
K_low, K_high = 0.85 * K_opt, 1.15 * K_static
angles = (np.arange(160) + 0.5) * np.pi / 160


def top_quantum(F, a):
    """hbar*omega of the inverted parabola at the top of -a/x - F x."""
    return np.sqrt(hbar2_m0 / mass * 2 * F**1.5 / np.sqrt(a))


def transmission(E, F, a):
    """WKB transmission through -a/x - F x, continued above the top."""
    u = -E
    disc = u * u - 4 * a * F
    below = (disc > 0) & (u > 0)
    S = np.full(E.shape, -500.0)
    half = np.sqrt(disc[below]) / (2 * F)
    x = (u[below] / (2 * F))[:, None] + half[:, None] * np.cos(angles)
    area = half**2 * np.pi * np.mean(np.sin(angles)**2 * np.sqrt(F / x), axis=1)
    S[below] = 2 * np.sqrt(2 * mass / hbar2_m0) * area
    if a > 0:
        top = -2 * np.sqrt(a * F)
        S[~below] = -2 * np.pi * (E[~below] - top) / top_quantum(F, a)
    return expit(-S)


def contact_current(F, T, phi, a):
    """Current density in A/cm^2 from a contact with barrier phi."""
    E = np.linspace(-phi - 1.0, 0.6, 2500)
    supply = np.logaddexp(0, -(E + phi) / (kB * T))
    richardson = 4 * np.pi * m0 * q * sc.k**2 / h**3 * 1e-4
    integral = np.trapezoid(transmission(E, F, a) * supply, E) \
        if hasattr(np, "trapezoid") else np.trapz(transmission(E, F, a) * supply, E)
    return richardson * T**2 * integral / (kB * T)


def trap_emission(F, T, depth):
    """Escape rate divided by attempt rate, tunnelling included."""
    E = np.linspace(-depth, 0.6, 4000)
    y = np.exp(-(E + depth) / (kB * T)) * transmission(E, F, a_trap) / (kB * T)
    return np.sum((y[1:] + y[:-1]) / 2) * (E[1] - E[0])


def pf_fit(fields, log_J_over_F, T, r=1):
    """Slope per sqrt(MV/cm), R squared, implied K; fields in MV/cm."""
    x = np.sqrt(fields)
    slope, cut = np.polyfit(x, log_J_over_F, 1)
    res = log_J_over_F - slope * x - cut
    R2 = 1 - np.sum(res**2) / np.sum((log_J_over_F - log_J_over_F.mean())**2)
    return slope, R2, 4 * coulomb * MV / (r * kB * T * slope)**2


def contact_fit(fields, T, phi, a):
    J = np.array([contact_current(F * MV, T, phi, a) for F in fields])
    return pf_fit(fields, np.log(J / fields), T), J


def numerical_top(F, a):
    """Position and energy of the barrier top by direct maximisation."""
    s = minimize_scalar(lambda lx: a / np.exp(lx) + F * np.exp(lx),
                        bounds=(-5, 6), method="bounded",
                        options={"xatol": 1e-10})
    return np.exp(s.x), -s.fun


# Barrier lowering and curvature, from the potential itself
low = np.linspace(0.2, 0.5, 9)
beta = np.sqrt(q / (np.pi * sc.epsilon_0 * K_opt) * 1e8)  # eV/sqrt(MV/cm)
lowering = np.array([-numerical_top(F * MV, a_trap)[1] for F in low])
assert np.allclose(lowering, beta * np.sqrt(low), rtol=1e-7)
image_lowering = -numerical_top(0.5 * MV, a_image)[1]
assert abs(image_lowering / (beta * np.sqrt(0.5) / 2) - 1) < 1e-7
F_mid = 0.35
x_top, _ = numerical_top(F_mid * MV, a_trap)
assert abs(x_top / np.sqrt(a_trap / (F_mid * MV)) - 1) < 1e-4
U = lambda x: -a_trap / x - F_mid * MV * x
d = 0.01
curv = -(U(x_top + d) - 2 * U(x_top) + U(x_top - d)) / d**2
assert abs(np.sqrt(hbar2_m0 / mass * curv)
           / top_quantum(F_mid * MV, a_trap) - 1) < 1e-3
classical = pf_fit(low, -(trap_depth - lowering) / (kB * T1), T1)
assert abs(classical[2] / K_opt - 1) < 1e-6


# Compensation factor r from charge balance; densities in units of N_D = N_1
def log_free(NA, phi):
    f = lambda L: (L + np.log(NA + np.exp(L))
                   - np.log(1 - NA - np.exp(L)) + phi / (kB * T1))
    return brentq(f, -90, np.log(1 - NA) - 1e-9, xtol=1e-12)


phi_eff = trap_depth - beta * np.sqrt(F_mid)


def r_factor(NA):
    d = 0.001
    dlog = log_free(NA, phi_eff - d) - log_free(NA, phi_eff + d)
    return 2 * d / (kB * T1) / dlog


r_none, r_comp = r_factor(0.0), r_factor(0.1)
free_fraction = np.exp(log_free(0.0, phi_eff))
r_cross = r_factor(free_fraction)
assert abs(r_none - 2) < 1e-3 and abs(r_comp - 1) < 1e-3
assert 1.1 < r_cross < 1.9

# Fowler-Nordheim (FN) formula against the transmission integral
B = 4 * np.sqrt(2 * mass * m0) * (barrier * q)**1.5 / (3 * hbar * q) / 1e8


def fn_formula(F, T):
    A = q**3 / (8 * np.pi * h * mass * barrier * q)
    c = 2 * np.sqrt(2 * mass * barrier / hbar2_m0) / (F * MV)
    t = np.pi * c * kB * T
    return A * (F * 1e8)**2 * np.exp(-B / F) * t / np.sin(t) * 1e-4


for F, T in ((5.8, T1), (6.6, T1), (8.2, T2), (9.2, T1)):
    assert abs(contact_current(F * MV, T, barrier, 0.0)
               / fn_formula(F, T) - 1) < 0.06  # formula linearises exponent

# FN currents on PF axes
winA, winB = np.linspace(5.8, 6.6, 9), np.linspace(8.2, 9.2, 9)
fitA, JA = contact_fit(winA, T1, barrier, 0.0)
fitB, JB = contact_fit(winB, T1, barrier, 0.0)
fitB2, JB2 = contact_fit(winB, T2, barrier, 0.0)
local = lambda F: 2 / np.sqrt(F) + 2 * B / F**1.5
assert abs(fitA[0] / local(6.2) - 1) < 0.05  # thermal factor left out
assert abs(fitB[0] / local(8.7) - 1) < 0.05
assert min(fitA[1], fitB[1], fitB2[1]) > 0.995
assert fitA[2] < 1
assert K_low < fitB[2] < K_high
assert fitB2[2] < K_low
fitI, JI = contact_fit(winB, T1, barrier, a_image)
fitI2, _ = contact_fit(winB, T2, barrier, a_image)
assert K_low < fitI[2] < K_high and fitI2[2] < K_low
fitP, _ = contact_fit(winB, T1, barrier - 0.2, 0.0)
K_field = pf_fit(1.05 * winB, np.log(JB / winB), T1)[2]
assert abs(K_field / fitB[2] - 1.05) < 1e-6

# Schottky emission on PF axes
fitS, JS = contact_fit(low, T1, contact_barrier, a_image)
K_S2 = pf_fit(low, np.log(JS / low), T1, r=2)[2]
assert fitS[1] > 0.995 and fitS[2] > K_high and K_low < K_S2 < K_high

# Control: true Coulomb-trap emission, tunnelling included
control = []
for T in (T1, T2):
    rate = np.array([trap_emission(F * MV, T, trap_depth) for F in low])
    control.append(pf_fit(low, np.log(rate), T))
assert all(K_low < c[2] < K_high and c[1] > 0.995 for c in control)
assert abs(control[1][2] / control[0][2] - 1) < 0.1

# Limits of the classical barrier picture
pf_rate = lambda F, T, D: np.exp(-(D - beta * np.sqrt(F)) / (kB * T))
theta = top_quantum(0.2 * MV, a_trap) / (2 * kB * T1)
enhance = trap_emission(0.2 * MV, T1, trap_depth) / pf_rate(0.2, T1, trap_depth)
assert abs(enhance / (theta / np.sin(theta)) - 1) < 0.05
enhance_05 = trap_emission(0.5 * MV, T1, trap_depth) / pf_rate(0.5, T1, trap_depth)
F_limit = brentq(lambda F: top_quantum(F * MV, a_trap) - 2 * np.pi * kB * T1,
                 0.01, 20)
excess = trap_emission(8.7 * MV, T1, deep_trap) / pf_rate(8.7, T1, deep_trap)
assert F_limit < winA[0] and excess > 1e3
T_ratio_FN = JB2[4] / JB[4]
T_ratio_PF = pf_rate(8.7, T2, deep_trap) / pf_rate(8.7, T1, deep_trap)
assert T_ratio_PF > 100 * T_ratio_FN
crossing = x_top * 1e-9 / np.sqrt(kB * T1 * q / (mass * m0)) * 1e15
periods = [h / (E * q) * 1e15 for E in (0.06, 0.13)]

print(f"Inputs: index {index}, static K {K_static}, mass {mass} m0")
print(f"Injection barrier {barrier} eV; rough breakdown {breakdown} MV/cm")
print(f"Contact barrier {contact_barrier} eV; trap depth {trap_depth} eV")
print(f"Temperatures {T1:.0f} K and {T2:.0f} K")
print(f"kT at each temperature: {kB*T1:.5f} and {kB*T2:.5f} eV")
print(f"Optical K = index squared: {K_opt:.3f}")
print(f"Accepted K range: {K_low:.2f} to {K_high:.2f}")
print(f"PF beta: {beta:.4f} eV per sqrt(MV/cm)")
print(f"Ideal PF slope, r=1, 300 K: {beta/kB/T1:.2f} per sqrt(MV/cm)")
print(f"Ideal PF slope, r=1, 400 K: {beta/kB/T2:.2f} per sqrt(MV/cm)")
print(f"r without compensation: {r_none:.3f}; with 10%: {r_comp:.3f}")
print(f"Free fraction without compensation: {free_fraction:.2e}")
print(f"r when compensation equals that fraction: {r_cross:.3f}")
print(f"FN constant B: {B:.1f} MV/cm")
for name, w, f, J in (("FN 300 K", winA, fitA, JA), ("FN 300 K", winB, fitB, JB),
                      ("FN 400 K", winB, fitB2, JB2),
                      ("Schottky 300 K", low, fitS, JS)):
    print(f"{name}, {w[0]:.1f} to {w[-1]:.1f} MV/cm:")
    print(f"  J from {J[0]:.2e} to {J[-1]:.2e} A/cm2")
    print(f"  slope {f[0]:.2f} per sqrt(MV/cm), R2 {f[1]:.5f}, K {f[2]:.3f}")
print(f"Local FN slope at 6.2 and 8.7 MV/cm: {local(6.2):.2f}, {local(8.7):.2f}")
print(f"Schottky K if r=2 is assumed: {K_S2:.3f}")
for T, c in zip((T1, T2), control):
    print(f"Trap control {T:.0f} K, 0.2 to 0.5 MV/cm: slope {c[0]:.2f},")
    print(f"  R2 {c[1]:.5f}, K {c[2]:.3f}")
print(f"FN with image force, 8.2 to 9.2 MV/cm: K {fitI[2]:.3f} at 300 K")
print(f"  and K {fitI2[2]:.3f} at 400 K")
print(f"  image force multiplies J at 8.7 MV/cm by {JI[4]/JB[4]:.1f}")
print(f"FN with barrier {barrier-0.2:.1f} eV, same window: K {fitP[2]:.3f}")
print(f"FN K at 300 K if field is read 5% high: {K_field:.3f}")
print(f"Highest field / rough breakdown field: {winB[-1]/breakdown:.2f}")
print(f"J(400 K)/J(300 K) at 8.7 MV/cm, FN: {T_ratio_FN:.2f}")
print(f"Same ratio, classical PF, {deep_trap} eV trap: {T_ratio_PF:.2e}")
print(f"Trap barrier top at {F_mid} MV/cm: {x_top:.2f} nm from trap")
print(f"Thermal crossing time: {crossing:.0f} fs")
print(f"Lattice periods (0.06, 0.13 eV): {periods[0]:.0f}, {periods[1]:.0f} fs")
print(f"Tunnelling gain of trap rate at 0.2 MV/cm: {enhance:.3f}")
print(f"Tunnelling gain of trap rate at 0.5 MV/cm: {enhance_05:.3f}")
print(f"Field where hbar omega = 2 pi kT, 300 K: {F_limit:.2f} MV/cm")
print(f"Tunnelling gain, {deep_trap} eV trap, 8.7 MV/cm: {excess:.2e}")
print("PASS")
```

Printed output:

```
Inputs: index 1.46, static K 3.9, mass 0.42 m0
Injection barrier 3.1 eV; rough breakdown 10.0 MV/cm
Contact barrier 1.0 eV; trap depth 1.0 eV
Temperatures 300 K and 400 K
kT at each temperature: 0.02585 and 0.03447 eV
Optical K = index squared: 2.132
Accepted K range: 1.81 to 4.48
PF beta: 0.5198 eV per sqrt(MV/cm)
Ideal PF slope, r=1, 300 K: 20.11 per sqrt(MV/cm)
Ideal PF slope, r=1, 400 K: 15.08 per sqrt(MV/cm)
r without compensation: 2.000; with 10%: 1.000
Free fraction without compensation: 1.53e-06
r when compensation equals that fraction: 1.382
FN constant B: 241.6 MV/cm
FN 300 K, 5.8 to 6.6 MV/cm:
  J from 5.19e-11 to 9.24e-09 A/cm2
  slope 31.42 per sqrt(MV/cm), R2 0.99930, K 0.873
FN 300 K, 8.2 to 9.2 MV/cm:
  J from 1.56e-05 to 4.59e-04 A/cm2
  slope 19.24 per sqrt(MV/cm), R2 0.99944, K 2.329
FN 400 K, 8.2 to 9.2 MV/cm:
  J from 1.91e-05 to 5.36e-04 A/cm2
  slope 18.97 per sqrt(MV/cm), R2 0.99946, K 1.348
Schottky 300 K, 0.2 to 0.5 MV/cm:
  J from 1.78e-08 to 3.87e-07 A/cm2
  slope 8.34 per sqrt(MV/cm), R2 0.99668, K 12.399
Local FN slope at 6.2 and 8.7 MV/cm: 32.11, 19.51
Schottky K if r=2 is assumed: 3.100
Trap control 300 K, 0.2 to 0.5 MV/cm: slope 21.02,
  R2 0.99996, K 1.951
Trap control 400 K, 0.2 to 0.5 MV/cm: slope 15.58,
  R2 0.99998, K 1.998
FN with image force, 8.2 to 9.2 MV/cm: K 2.387 at 300 K
  and K 1.382 at 400 K
  image force multiplies J at 8.7 MV/cm by 12.4
FN with barrier 2.9 eV, same window: K 2.828
FN K at 300 K if field is read 5% high: 2.446
Highest field / rough breakdown field: 0.92
J(400 K)/J(300 K) at 8.7 MV/cm, FN: 1.19
Same ratio, classical PF, 2.5 eV trap: 1.15e+04
Trap barrier top at 0.35 MV/cm: 4.39 nm from trap
Thermal crossing time: 42 fs
Lattice periods (0.06, 0.13 eV): 69, 32 fs
Tunnelling gain of trap rate at 0.2 MV/cm: 1.079
Tunnelling gain of trap rate at 0.5 MV/cm: 1.368
Field where hbar omega = 2 pi kT, 300 K: 1.53 MV/cm
Tunnelling gain, 2.5 eV trap, 8.7 MV/cm: 3.27e+11
PASS
```
